# Excess resistance of an ideal top contact on a film: verification in Python

```python
"""
Result under test: a long, perfectly conducting top contact on an ohmic film of
thickness h adds the resistance of a film length (2 ln 2 / pi) h.
Geometry: film 0 < y < h, contact on the top surface for x < 0, all other
surfaces insulating, current arriving from large positive x.
Reduced units in the tests: h = 1, film resistivity = 1, width = 1.
interface = (specific contact resistivity) / (film resistivity * h).
Excess length = resistance measured from the contact edge minus film length.
The independent road is a finite-difference resistor network.
"""
import numpy as np
from scipy.constants import e as charge, epsilon_0
from scipy.integrate import quad
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import ellipk, ellipkm1

pi = np.pi
EXCESS = 2 * np.log(2) / pi


def network(cells, contact=3.0, right=2.0, overhang=0.0, interface=0.0,
            vertical=1.0, recess=0.0):
    """Resistance from the contact to an equipotential at x = right, and the
    share of current entering each contact column (left to right). The shares
    are meaningful only for interface = 0 and recess = 0.
    vertical is the ratio of vertical to lateral conductivity; recess is the
    depth of a perfectly conducting region below the contact."""
    first = round(overhang * cells)
    edge = first + round(contact * cells)
    nx = edge + round(right * cells) + 1
    ny = cells + 1
    index = np.arange(nx * ny).reshape(nx, ny)
    wh = np.ones((nx - 1, ny))
    wh[:, [0, -1]] = 0.5
    wv = np.full((nx, ny - 1), float(vertical))
    wv[[0, -1], :] *= 0.5
    a = np.concatenate([index[:-1].ravel(), index[:, :-1].ravel()])
    b = np.concatenate([index[1:].ravel(), index[:, 1:].ravel()])
    w = np.concatenate([wh.ravel(), wv.ravel()])
    rows = np.concatenate([a, b, a, b])
    cols = np.concatenate([a, b, b, a])
    vals = np.concatenate([w, w, -w, -w])
    top = index[first:edge + 1, -1]
    fixed = np.zeros(nx * ny, dtype=bool)
    if interface > 0:
        link = np.full(top.size, 1 / (cells * interface))
        link[[0, -1]] *= 0.5
        rows = np.concatenate([rows, top])
        cols = np.concatenate([cols, top])
        vals = np.concatenate([vals, link])
    else:
        depth = round(recess * cells)
        fixed[index[first:edge + 1, ny - 1 - depth:].ravel()] = True
    matrix = coo_matrix((vals, (rows, cols)), shape=(nx * ny, nx * ny)).tocsr()
    potential = np.zeros(nx * ny)
    potential[index[-1]] = 1.0
    fixed[index[-1]] = True
    free = np.flatnonzero(~fixed)
    source = -(matrix @ potential)[free]
    potential[free] = spsolve(matrix[free][:, free].tocsc(), source,
                              permc_spec="MMD_AT_PLUS_A")
    flow = matrix @ potential
    current = flow[index[-1]].sum()
    return 1 / current, -flow[top] / current


def extrapolate(coarse, fine, order=1.0):
    """Remove the leading grid error when the spacing is halved."""
    return fine + (fine - coarse) / (2**order - 1)


def network_excess(order=1.0, cells=40, right=2.0, **options):
    r1 = network(cells, right=right, **options)[0]
    r2 = network(2 * cells, right=right, **options)[0]
    return extrapolate(r1, r2, order) - right


def complex_potential(x, y):
    zeta = np.exp(pi * (x + 1j * y))
    return np.arccosh(2 * zeta + 1) / pi


def collected(s):
    """Fraction of the current entering within s of the contact edge."""
    return 2 / pi * np.arccos(np.exp(-pi * s / 2))


def density(s):
    return 1 / np.sqrt(np.expm1(pi * s))


def excess_interface(interface, modes=40000):
    """Mode-matching series; roots of k tan k = 1/interface by bisection."""
    base = pi * np.arange(modes + 1)
    low = np.zeros(modes + 1)
    high = np.full(modes + 1, pi / 2)
    for _ in range(55):
        mid = (low + high) / 2
        above = interface * (base + mid) * np.sin(mid) > np.cos(mid)
        high = np.where(above, mid, high)
        low = np.where(above, low, mid)
    k = base + (low + high) / 2
    return 1 / k[0] + np.sum(1 / k[1:] - 1 / base[1:])


def excess_continuing(length):
    return EXCESS - np.log(-np.expm1(-pi * length)) / pi


def excess_ending(length):
    return EXCESS - 2 * np.log(-np.expm1(-pi * length)) / pi


def two_contacts(gap):
    m = np.exp(-pi * gap)
    return ellipkm1(m) / ellipk(m)


# The complex potential: Laplace equation, boundaries, asymptote, current.
step = 1e-3
for x, y in [(-0.6, 0.4), (0.3, 0.6), (0.9, 0.2)]:
    f = lambda u, v: complex_potential(u, v).real
    lap = (f(x + step, y) + f(x - step, y) + f(x, y + step)
           + f(x, y - step) - 4 * f(x, y)) / step**2
    assert abs(lap) < 1e-4
left = np.linspace(-2, -0.05, 30)
right_side = np.linspace(0.05, 2, 30)
assert np.max(np.abs(complex_potential(left, 1.0).real)) < 1e-7
assert np.ptp(complex_potential(right_side, 1.0).imag) < 1e-7
assert np.ptp(complex_potential(np.linspace(-2, 2, 50), 0.0).imag) < 1e-7
assert abs(complex_potential(5.0, 0.3).real - 5.0 - EXCESS) < 1e-6
for s in (0.1, 0.5, 1.2):
    slope = complex_potential(-s, 1 - 1e-5).real / 1e-5
    assert abs(slope / density(s) - 1) < 1e-3
    # s = t^2 removes the integrable edge singularity
    area = quad(lambda t: 2 * t * density(t * t), 0, np.sqrt(s))[0]
    assert abs(area - collected(s)) < 1e-7

# Network tests. Tolerance: second-order remainder after extrapolation.
TOL = 2e-3
base_network = network_excess()
assert abs(base_network - EXCESS) < TOL
shares = []
for cells in (40, 80):
    share = network(cells)[1]
    n = cells // 2
    shares.append(share[-n:].sum() + share[-n - 1] / 2)
share_network = extrapolate(*shares)
assert abs(share_network - collected(0.5)) < TOL
end_network = network_excess(contact=0.5)
assert abs(end_network - excess_ending(0.5)) < TOL
over_network = network_excess(contact=0.5, overhang=2.0)
assert abs(over_network - excess_continuing(0.5)) < TOL
half_gap = network_excess(right=0.25) + 0.25
assert abs(2 * half_gap - two_contacts(0.5)) < 2 * TOL
aniso_network = network_excess(vertical=2.0)
assert abs(aniso_network - EXCESS / np.sqrt(2)) < TOL
robin = {}
for lam in (0.2, 1.0):
    robin[lam] = network_excess(order=2.0, contact=6.0, interface=lam)
    assert abs(robin[lam] - excess_interface(lam)) < TOL

# Limits of the series and of the two-contact formula.
assert abs(excess_interface(0.0) - EXCESS) < 1e-5
assert abs(excess_interface(400.0) / 20.0 - 1) < 1e-3
m1 = np.exp(-pi)
gap_error = two_contacts(1.0) - (1.0 + 2 * EXCESS)
assert abs(gap_error + m1 / (2 * pi)) < m1**2

# Worked example: rough typical values for n-type 4H-SiC, lengths in cm.
um = 1e-4
h, width, length = 10 * um, 100 * um, 100 * um
donors, electrons, mobility = 1e17, 8e16, 600.0
rho = 1 / (charge * electrons * mobility)
sheet = rho / h
rc_true = 1e-6
lam = rc_true / (rho * h)
gaps = np.array([20.0, 40.0, 60.0, 80.0]) * um
totals = rho / width * two_contacts(gaps / h)
slope, intercept = np.polyfit(gaps, totals, 1)
fit_sheet = slope * width
fit_excess = intercept / (2 * slope)
fit_rc = fit_sheet * fit_excess**2
assert abs(fit_excess / (EXCESS * h) - 1) < 1e-3
real_excess = excess_interface(lam)

# Neglected effects for these numbers.
mobility_ratio = 1.2
implant = 0.5 * um
implant_excess = network_excess(order=4 / 3, cells=60, recess=implant / h)
assert implant_excess < EXCESS
permittivity = 10 * epsilon_0 / 100
junction_bending, surface_bending = 2.9, 1.0
depletion = lambda volts: np.sqrt(2 * permittivity * volts / (charge * donors))
metal_sheet = 3e-6 / (1 * um)
current = 1e-3
far_field = current * rho / (width * h)
edge_field = far_field * density(lam)
hot_mobility = mobility * (500 / 300)**-2.2
hot_rho = 1 / (charge * donors * hot_mobility)
hot_excess = excess_interface(rc_true / (hot_rho * h))

print(f"excess length / h, formula: {EXCESS:.5f}; network: {base_network:.5f}")
print(f"current share within 0.5 h, formula: {collected(0.5):.4f}; "
      f"network: {share_network:.4f}")
print(f"distance collecting 50 % of current / h: {np.log(2)/pi:.4f}")
print(f"distance collecting 90 % of current / h: "
      f"{-2/pi*np.log(np.cos(0.45*pi)):.4f}")
print(f"L = 0.5 h, film ends, excess / h: {excess_ending(0.5):.4f}; "
      f"network: {end_network:.4f}")
print(f"L = 0.5 h, film continues, excess / h: {excess_continuing(0.5):.4f}; "
      f"network: {over_network:.4f}")
print(f"L = h, film ends / continues, excess / h: {excess_ending(1.0):.4f} / "
      f"{excess_continuing(1.0):.4f}")
print(f"gap 0.5 h, R W / rho: {two_contacts(0.5):.4f}; "
      f"network: {2*half_gap:.4f}")
print(f"gap h, exact minus straight-line R W / rho: {gap_error:.5f}")
print(f"vertical conductivity doubled, excess / h: {EXCESS/np.sqrt(2):.4f}; "
      f"network: {aniso_network:.4f}")
for value in (0.2, 1.0):
    print(f"interface ratio {value}: excess / h {excess_interface(value):.4f}; "
          f"network {robin[value]:.4f}; 1D {np.sqrt(value):.4f}")
print(f"interface ratio 400: excess / h {excess_interface(400.0):.4f}; "
      f"1D {np.sqrt(400.0):.4f}")
print("--- SiC example, rough typical inputs ---")
print(f"thickness, width, contact length: {h/um:.0f}, {width/um:.0f}, "
      f"{length/um:.0f} um")
print(f"donors, free electrons: {donors:.1e}, {electrons:.1e} cm^-3")
print(f"lateral mobility: {mobility:.0f} cm2/Vs")
print(f"film resistivity: {rho:.4f} ohm cm; sheet: {sheet:.1f} ohm/square")
print(f"excess length: {EXCESS*h/um:.3f} um")
print(f"excess resistance per contact: {EXCESS*rho/width:.3f} ohm")
print(f"50 % collection distance: {np.log(2)/pi*h/um:.3f} um")
for gap, total in zip(gaps, totals):
    print(f"gap {gap/um:.0f} um: total resistance {total:.3f} ohm")
print(f"fit: sheet {fit_sheet:.1f} ohm/square; intercept {intercept:.3f} ohm")
print(f"fit: excess length per contact {fit_excess/um:.3f} um")
print(f"apparent contact resistivity at zero interface: {fit_rc:.3e} ohm cm2")
print("--- effects left out of the ideal result ---")
print(f"assumed real contact resistivity: {rc_true:.1e} ohm cm2; "
      f"interface ratio {lam:.5f}")
print(f"excess length with it: {real_excess*h/um:.3f} um "
      f"({100*(real_excess/EXCESS-1):+.1f} %)")
print(f"1D transfer length for it: {np.sqrt(rc_true/sheet)/um:.3f} um")
print(f"apparent contact resistivity with it: "
      f"{sheet*(real_excess*h)**2:.3e} ohm cm2")
print(f"vertical/lateral mobility {mobility_ratio}: excess length "
      f"{100*(mobility_ratio**-0.5-1):+.1f} %")
print(f"{implant/um:.1f} um n+ implant as perfect metal: excess length "
      f"{100*(implant_excess/EXCESS-1):+.0f} %")
print(f"junction depletion at {junction_bending} V: "
      f"{depletion(junction_bending)/um:.3f} um")
print(f"surface depletion at {surface_bending} V: "
      f"{depletion(surface_bending)/um:.3f} um")
print(f"metal sheet {metal_sheet:.3f} ohm/square, probe at far end: adds "
      f"{length*metal_sheet/sheet/um:.4f} um of film")
print(f"finite contact length, film ends: relative change "
      f"{-2/pi*np.log1p(-np.exp(-pi*length/h))/EXCESS:.1e}")
print(f"field at {current*1e3:.0f} mA: far {far_field:.1f} V/cm; "
      f"{lam*h/um:.3f} um from edge {edge_field:.1f} V/cm")
print(f"500 K: mobility {hot_mobility:.0f} cm2/Vs; resistivity "
      f"{hot_rho:.3f} ohm cm")
print(f"500 K, same interface: excess length {hot_excess*h/um:.3f} um; "
      f"resistance {hot_excess*hot_rho/width:.2f} ohm")
print(f"300 K, same interface: resistance {real_excess*rho/width:.2f} ohm")
print("finished without a failed check")
```

Output:

```
excess length / h, formula: 0.44127; network: 0.44130
current share within 0.5 h, formula: 0.6986; network: 0.6987
distance collecting 50 % of current / h: 0.2206
distance collecting 90 % of current / h: 1.1810
L = 0.5 h, film ends, excess / h: 0.5896; network: 0.5896
L = 0.5 h, film continues, excess / h: 0.5155; network: 0.5154
L = h, film ends / continues, excess / h: 0.4694 / 0.4553
gap 0.5 h, R W / rho: 1.3463; network: 1.3463
gap h, exact minus straight-line R W / rho: -0.00700
vertical conductivity doubled, excess / h: 0.3120; network: 0.3120
interface ratio 0.2: excess / h 0.6652; network 0.6652; 1D 0.4472
interface ratio 1.0: excess / h 1.1297; network 1.1298; 1D 1.0000
interface ratio 400: excess / h 20.0082; 1D 20.0000
--- SiC example, rough typical inputs ---
thickness, width, contact length: 10, 100, 100 um
donors, free electrons: 1.0e+17, 8.0e+16 cm^-3
lateral mobility: 600 cm2/Vs
film resistivity: 0.1300 ohm cm; sheet: 130.0 ohm/square
excess length: 4.413 um
excess resistance per contact: 5.738 ohm
50 % collection distance: 2.206 um
gap 20 um: total resistance 37.478 ohm
gap 40 um: total resistance 63.488 ohm
gap 60 um: total resistance 89.495 ohm
gap 80 um: total resistance 115.501 ohm
fit: sheet 130.0 ohm/square; intercept 11.472 ohm
fit: excess length per contact 4.411 um
apparent contact resistivity at zero interface: 2.530e-05 ohm cm2
--- effects left out of the ideal result ---
assumed real contact resistivity: 1.0e-06 ohm cm2; interface ratio 0.00769
excess length with it: 4.576 um (+3.7 %)
1D transfer length for it: 0.877 um
apparent contact resistivity with it: 2.723e-05 ohm cm2
vertical/lateral mobility 1.2: excess length -8.7 %
0.5 um n+ implant as perfect metal: excess length -17 %
junction depletion at 2.9 V: 0.179 um
surface depletion at 1.0 V: 0.105 um
metal sheet 0.030 ohm/square, probe at far end: adds 0.0231 um of film
finite contact length, film ends: relative change 3.3e-14
field at 1 mA: far 13.0 V/cm; 0.077 um from edge 83.2 V/cm
500 K: mobility 195 cm2/Vs; resistivity 0.320 ohm cm
500 K, same interface: excess length 4.488 um; resistance 14.36 ohm
300 K, same interface: resistance 5.95 ohm
finished without a failed check
```
